# Gold in Pt(111): segregation energy from the Friedel d band

A platinum contact film holds a trace of gold, and its free surface is a (111) plane. Whether the gold gathers there depends on the segregation energy, the energy of exchanging a bulk gold atom with a surface platinum atom:

$$E_\text{seg}=E(\text{Au in the surface layer})-E(\text{Au in the bulk}).$$

A negative value means that the exchange lowers the energy and gold is drawn to the surface.

## Model and conventions

The calculation rests on these premises.

1. Each atom $i$ has ten d spin-orbitals at one level $\varepsilon_i$. Its local density of states is a rectangle of width $W_i$ and height $10/W_i$, centred on $\varepsilon_i$.
2. Every atom is neutral. A platinum atom holds $N$ d electrons at any site. Gold follows platinum in the periodic table, and its atom holds $N+1$.
3. Electrons hop between nearest neighbours. The hopping is the same for platinum and gold and does not change at the surface. For one neighbour, $\beta^2$ is the sum of the squared hoppings from a d orbital to that neighbour's d orbitals, averaged over the five starting orbitals.
4. The part of the energy that depends on where the atoms sit is the sum of their bond energies. The bond energy $u_i$ is the energy of the d electrons of atom $i$ measured from its own level $\varepsilon_i$. Core repulsion, sp electrons, magnetism and atomic relaxation are left out.

Both metals are fcc. An fcc atom has neighbours along the twelve directions of type $(\pm1,\pm1,0)$, so $Z_b=12$. Three of them point out of a (111) surface, six lie in it and three point inwards. A surface atom therefore keeps $Z_s=9$.

The bulk d-band width is an assumed $W=$ 7 eV, and the platinum filling is an assumed $N=$ 9. The energies below belong to this model of the film.

One integral serves both the wrong and the right calculation. An atom with width $W$ and filling $N$ is filled up to

$$E_F-\varepsilon=\frac{W}{10}(N-5),$$

because the rectangle must hold $N$ electrons. Its bond energy is

$$u(N,W)=\int_{-W/2}^{W(N-5)/10}\frac{10}{W}\,E\,dE=-\frac{W}{20}\,N(10-N).$$

## Wrong attempt: do not use this result

> **This section contains an error and ends in a wrong answer.**
>
> A bulk atom has $Z_b$ bonds and the bond energy $u_b=u(N,W)$. Each bond therefore carries $u_b/Z_b$. A surface atom keeps $Z_s$ of these bonds:
>
> $$u_s=\frac{Z_s}{Z_b}\,u_b.\qquad\text{(line A)}$$
>
> The cost of making a surface, per surface atom, is
>
> $$\gamma(N)=u_s-u_b=\frac{W}{20}\,N(10-N)\left[1-\frac{Z_s}{Z_b}\right].$$
>
> Moving gold to the surface replaces the surface cost of a platinum atom by that of a gold atom:
>
> $$E_\text{seg}=\gamma(N+1)-\gamma(N)=\frac{W}{10}\left(\frac92-N\right)\left[1-\frac{Z_s}{Z_b}\right].$$
>
> For gold in Pt(111) the bracket is 0.250, and the attempt arrives at $E_\text{seg}=$ −0.787 eV. **This value is wrong.**

## The symptom

The attempt gives the surface atom a bond energy, and a bond energy fixes a bandwidth. At fixed $N$, $u$ is proportional to the width, so line A implies a surface band of width

$$W_s'=W\,\frac{Z_s}{Z_b}.$$

This width can be checked by counting neighbours. The second moment of the local density of states, per orbital and about the atom's own level, is the mean of $(E-\varepsilon_i)^2$. For the rectangle it is

$$\mu_2=\frac1{W_i}\int_{-W_i/2}^{W_i/2}E^2\,dE=\frac{W_i^2}{12}.$$

The same quantity follows from the hoppings. Acting with $H-\varepsilon_i$ on an orbital of atom $i$ removes the atom's own level and leaves the neighbouring orbitals, each multiplied by its hopping. The squared length of that vector is the sum of the squared hoppings. Averaged over the five orbitals, this gives

$$\mu_2=Z_i\,\beta^2.$$

The levels of the neighbours do not enter, so the formula holds for a gold atom among platinum atoms as well as for a platinum atom.

In the bulk, $W^2/12=Z_b\beta^2$. The width implied by line A then has the second moment

$$\frac{W_s'^2}{12}=\left(\frac{Z_s}{Z_b}\right)^2Z_b\,\beta^2,$$

which belongs to an atom with $Z_s^2/Z_b=$ 6.75 neighbours. The surface atom has nine. The attempt has removed three neighbours in its geometry and more than three in its energy.

## The faulty line

Line A is the fault. It assumes that a bond carries the same energy whatever the number of other bonds on the atom. In the band model the bond energy is proportional to the width, and the width is proportional to the square root of the coordination number. The energy per bond therefore varies as

$$\frac{u_i}{Z_i}\propto\frac{1}{\sqrt{Z_i}}.$$

When three neighbours are removed, each remaining bond of the surface atom becomes stronger by the factor $\sqrt{Z_b/Z_s}=$ 1.15. Line A leaves out this strengthening and so overstates the loss.

The later steps of the attempt are sound. The exchange of atoms, the factor $\tfrac92-N$ and the sign survive the repair. The bracket changes.

## Mended derivation

**Step 1: surface width.** Equating the two expressions for $\mu_2$ gives $W_i=\beta\sqrt{12Z_i}$, hence

$$W_s=W\sqrt{\frac{Z_s}{Z_b}}.$$

**Step 2: surface energy.** The surface atom is neutral and keeps its filling $N$. Its bond energy is $u(N,W_s)$, and the cost per surface atom is

$$\gamma(N)=u(N,W_s)-u(N,W)=\frac{W}{20}\,N(10-N)\left[1-\sqrt{\frac{Z_s}{Z_b}}\right].$$

**Step 3: exchange of atoms.** Before the exchange, gold sits in the bulk and platinum at the surface site. Afterwards they have changed places. The hoppings are equal, so the widths at all sites stay as they were, and the other atoms keep their bond energies. What remains is

$$E_\text{seg}=\big[u(N+1,W_s)+u(N,W)\big]-\big[u(N+1,W)+u(N,W_s)\big].$$

This is $\gamma(N+1)-\gamma(N)$. With $(N+1)(9-N)-N(10-N)=9-2N$ it becomes

$$\boxed{E_\text{seg}=\frac{W}{10}\left(\frac92-N\right)\left[1-\sqrt{\frac{Z_s}{Z_b}}\right]}$$

for an impurity one place to the right of its host.

**Step 4: the linear part.** For an impurity with $N+\Delta$ d electrons the same exchange gives

$$E_\text{seg}=\frac{W}{20}\,\Delta\,(10-2N-\Delta)\left[1-\sqrt{\frac{Z_s}{Z_b}}\right].$$

To first order in the valence difference $\Delta$, this is $\Delta$ times the slope of the surface energy:

$$\frac{d\gamma}{dN}=\frac{W}{10}(5-N)\left[1-\sqrt{\frac{Z_s}{Z_b}}\right].$$

The slope changes sign at half filling, $N=5$. The full step $\Delta=1$ changes sign at $N=\tfrac92$, because the step from $N$ to $N+1$ is centred on $N+\tfrac12$. Below that filling a right-hand neighbour in the periodic table stays in the bulk, and above it the neighbour goes to the surface.

**Step 5: numbers for gold in Pt(111).** The bracket is 0.134, and

$E_\text{seg}=$ −0.422 eV.

The linear formula with $\Delta=1$ gives −0.375 eV. With the assumed filling, a gold atom has ten d electrons and a full band. Its bond energy vanishes at both sites, so the segregation energy is minus the surface energy of a platinum atom. Gold goes to the surface because it has no d-bond energy to lose there.

## A second route: core levels of the host

The segregation energy can also be read as a shift of the host's core levels. Let the core binding energy be positive and counted from the Fermi level, and let the surface core-level shift be

$$\Delta_c=E_B(\text{surface})-E_B(\text{bulk}).$$

**Fully screened shift.** Suppose that the valence electrons relax completely around the core hole and keep the atom neutral. The ionised platinum atom then holds $N+1$ valence d electrons. The equivalent-core approximation replaces it by an atom with one more nuclear charge, which is gold. The energy difference between the ionised platinum core and the gold core is taken to be the same at both sites. Then, with a constant $C$,

$$E_B(\text{site})=u(N+1,W_\text{site})-u(N,W_\text{site})+C.$$

Subtracting bulk from surface removes $C$ and leaves the exchange energy of Step 3:

$$\Delta_c=E_\text{seg}.$$

In this approximation, the fully screened surface core-level shift of the platinum host is the segregation energy of gold in it.

**Initial-state shift.** The linear part has its own reading. Bulk and surface share one Fermi level, and both atoms hold $N$ electrons. The narrower surface band must therefore move:

$$\varepsilon_s-\varepsilon_b=\frac{W-W_s}{10}(N-5).$$

For $N>5$ the surface level rises. If the core level moves rigidly with the d level, its binding energy changes by

$$-(\varepsilon_s-\varepsilon_b)=\frac{W}{10}(5-N)\left[1-\sqrt{\frac{Z_s}{Z_b}}\right]=\frac{d\gamma}{dN}.$$

This shift, before any relaxation around the hole, equals the linear segregation energy for $\Delta=1$. The fully screened shift differs from it by $-\tfrac{W}{20}[1-\sqrt{Z_s/Z_b}]$, which is −0.0469 eV here.

The level shift also exposes the slip. It comes from neutrality and the surface width, with no sharing of energy among bonds, and it reproduces the square-root bracket.

## Size of the error

Write $r=\sqrt{Z_s/Z_b}$. The wrong bracket is $1-r^2=(1-r)(1+r)$, so

$$\frac{E_\text{seg}^\text{wrong}}{E_\text{seg}}=1+\sqrt{\frac{Z_s}{Z_b}}.$$

The factor does not depend on $W$ or $N$. It lies below two when neighbours are missing and tends to two as $Z_s$ approaches $Z_b$. For Pt(111) it is 1.87.

| Gold in Pt(111) | Linear bond cutting (wrong) | Second moment |
|---|---|---|
| Bracket | 0.250 | 0.134 |
| $E_\text{seg}$ (eV) | −0.787 | −0.422 |

The same formulas apply to other sites on an fcc crystal, with the same assumed $W$ and $N$:

| Site | $Z_s$ | $E_\text{seg}$ (eV) | Factor of the slip |
|---|---|---|---|
| (111) terrace | 9 | −0.422 | 1.87 |
| (100) terrace | 8 | −0.578 | 1.82 |
| Kink, half the neighbours | 6 | −0.923 | 1.71 |
| Adatom in a threefold hollow | 3 | −1.57 | 1.50 |

### What it does to a predicted surface composition

The energy enters an exponential when the gold content of the surface is predicted. Let the film be in equilibrium at temperature $T$, with a large bulk of gold fraction $x_b$. Take ideal mixing in the bulk and in the surface layer, a segregation energy independent of coverage, and no vibrational contribution. Minimising the free energy with respect to the surface fraction $x_s$ gives the Langmuir–McLean isotherm:

$$\frac{x_s}{1-x_s}=\frac{x_b}{1-x_b}\,\exp\!\left(-\frac{E_\text{seg}}{k_BT}\right).$$

Take an anneal at 1000 K and a bulk gold fraction of 0.001.

- The second-moment energy gives a surface gold fraction of 0.118.
- The wrong energy gives 0.903.

The slip turns a surface that is mostly platinum into one that is mostly gold. The ratio $x_s/(1-x_s)$ is overstated by a factor of 69.5.

The isotherm also gives the temperature at which half of the surface atoms are gold. Setting $x_s=\tfrac12$ yields

$$T_{1/2}=\frac{-E_\text{seg}}{k_B\ln[(1-x_b)/x_b]}.$$

The mended energy puts it at 709 K, and the wrong one at 1320 K. Since $T_{1/2}$ is proportional to the energy, it carries the same factor of 1.87. At a temperature between these two values, the two calculations disagree about which metal forms the majority of the surface.

## Exercises

**1. Platinum in Au(111).** Keep the assumed width and let the gold host have ten d electrons. Where does a platinum impurity go?

*Solution.* Here $N=10$ and $\Delta=-1$. The general formula of Step 4 gives

$$E_\text{seg}=\frac{9W}{20}\left[1-\sqrt{\frac{Z_s}{Z_b}}\right],$$

which is 0.422 eV. The energy is positive, and platinum stays in the bulk. It has the magnitude found for gold in platinum, because the same two surface energies are subtracted in the opposite order.

**2. A half-filled host.** What does the model give for a right-hand neighbour in a host with $N=5$?

*Solution.* The slope $d\gamma/dN$ is zero, so the linear formula predicts no segregation. The full step gives $-\tfrac{W}{20}[1-\sqrt{Z_s/Z_b}]$, which is negative. The impurity goes to the surface, driven by the curvature of $\gamma(N)$.

**3. A bandwidth from a core-level shift.** A model host has the filling $N=$ 9 and a (111) surface. Its fully screened surface core-level shift is given as 0.4 eV towards lower binding energy. Which bandwidth follows?

*Solution.* The shift is negative in the convention above, so $\Delta_c=-|\Delta_c|$. Solving the boxed formula for the width gives

$$W=\frac{10\,|\Delta_c|}{\left(N-\tfrac92\right)\left[1-\sqrt{Z_s/Z_b}\right]},$$

or 6.63 eV. The linear bracket would give 3.56 eV. In this direction the slip makes the answer too small, by the same factor of 1.87.